# Zerner-Hehenberger Dynamic Damping: Choosing the SCF Mixing Factor: a program that tests the result

```python
"""Dynamic damping of an SCF cycle (Zerner-Hehenberger), tested on a dimer.

Result under test: with input population n, output population f(n) and chord
slope s = (change of output)/(change of input) over two cycles, the mixing
n_new = alpha*n + (1-alpha)*f(n) with alpha = s/(s-1) is a secant step to the
self-consistent population.  With a bracket as safeguard it
cures the oscillation of plain iteration in the dimer.
Model: restricted mean field, F_ii = eps_i + U*n_i/2, hopping -t,
delta = eps_1 - eps_2, two electrons on two sites.  Energies in eV.
"""
import numpy as np
import mpmath as mp
from scipy.optimize import brentq, minimize_scalar

T = 1.0
U0 = 6.0
DELTA0 = 2.0


def populations(n_in, eps, hops, u):
    """Output populations of a half-filled chain from one diagonalization."""
    fock = np.diag(np.asarray(eps) + 0.5 * u * np.asarray(n_in))
    fock = fock - np.diag(hops, 1) - np.diag(hops, -1)
    orbitals = np.linalg.eigh(fock)[1]
    return 2.0 * np.sum(orbitals[:, :len(eps) // 2] ** 2, axis=1)


def dimer(n, u=U0, delta=DELTA0):
    return populations([n, 2 - n], [delta / 2, -delta / 2], [T], u)[0]


def slope_formula(n, u=U0, delta=DELTA0):
    h = delta + u * (n - 1)
    return -4 * T**2 * u / (h * h + 4 * T**2) ** 1.5


def fixed_point(u=U0, delta=DELTA0):
    return brentq(lambda n: dimer(n, u, delta) - n, 0, 2, xtol=1e-14)


def dynamic_damping(response, start, tol=1e-10, max_cycles=200):
    """Secant damping with a bracket; returns table and bisection count."""
    low, high, n = 0.0, 2.0, start
    previous, table, bisections = None, [], 0
    for _ in range(max_cycles):
        out = response(n)
        if previous is None:
            slope, alpha = np.nan, 0.0
        else:
            slope = (out - previous[1]) / (n - previous[0])
            alpha = slope / (slope - 1)
        table.append((n, out, slope, alpha))
        if abs(out - n) < tol:
            return table, bisections
        if out > n:
            low = n
        else:
            high = n
        previous = (n, out)
        n = alpha * n + (1 - alpha) * out
        if not low < n < high:
            n = 0.5 * (low + high)
            bisections += 1
    raise AssertionError("dynamic damping did not converge")


def fixed_damping(response, start, alpha, cycles):
    """Return final input, final residual norm and cycles to 1e-10."""
    n, reached = start, None
    for k in range(1, cycles + 1):
        out = response(n)
        residual = np.max(np.abs(out - n))
        if reached is None and residual < 1e-10:
            reached = k
        n = alpha * n + (1 - alpha) * out
    return n, residual, reached


# Closed forms for output population and slope against diagonalization.
for n in np.linspace(0, 2, 21):
    h = DELTA0 + U0 * (n - 1)
    assert abs(dimer(n) - (1 - h / np.hypot(h, 2 * T))) < 1e-12
    numerical = (dimer(n + 1e-5) - dimer(n - 1e-5)) / 2e-5
    assert abs(numerical - slope_formula(n)) < 1e-7

# The fixed point against minimization of the restricted mean-field energy.
n_star = fixed_point()
s_star = slope_formula(n_star)


def energy(angle):
    c, s = np.cos(angle), np.sin(angle)
    n1, n2 = 2 * c * c, 2 * s * s
    return (DELTA0 / 2 * (n1 - n2) - 4 * T * c * s
            + U0 / 4 * (n1**2 + n2**2))


best = minimize_scalar(energy, bounds=(0, np.pi / 2), method="bounded",
                       options={"xatol": 1e-10})
n_energy = 2 * np.cos(best.x) ** 2
assert abs(n_energy - n_star) < 1e-6

# Plain iteration converges or cycles according to the slope.
for u in (1.0, 2.0, 3.5, 6.0):
    residual = fixed_damping(lambda n: dimer(n, u), 1.0, 0.0, 400)[1]
    if abs(slope_formula(fixed_point(u), u)) < 1:
        assert residual < 1e-8
    else:
        assert residual > 1e-2
cycle_a = fixed_damping(dimer, 1.0, 0.0, 400)[0]
cycle_b = dimer(cycle_a)
assert abs(dimer(cycle_b) - cycle_a) < 1e-9
assert abs(cycle_a - cycle_b) > 0.5

# Threshold of fixed damping, tested just below and just above.
threshold = (s_star + 1) / (s_star - 1)
below = fixed_damping(dimer, n_star + 0.01, threshold - 0.04, 600)[1]
above = fixed_damping(dimer, n_star + 0.01, threshold + 0.04, 600)[1]
assert below > 1e-3 and above < 1e-8

# The worked run, its limit and its last damping factor.
table, example_bisections = dynamic_damping(dimer, 1.0)
alpha_star = s_star / (s_star - 1)
assert abs(table[-1][0] - n_star) < 1e-9
assert abs(table[-1][3] - alpha_star) < 1e-3

# Convergence and slope bounds over many models and starts.
scan_runs, scan_max, scan_bisections = 0, 0, 0
for u in (1.0, 4.0, 10.0, 20.0):
    for delta in (0.0, 1.0, 3.0, 8.0):
        target = fixed_point(u, delta)
        for start in np.linspace(0, 2, 9):
            rows, count = dynamic_damping(
                lambda n: dimer(n, u, delta), start, tol=1e-9)
            assert abs(rows[-1][0] - target) < 1e-8
            for row in rows[1:]:
                assert -u / (2 * T) - 1e-3 <= row[2] <= 1e-3
            scan_runs += 1
            scan_max = max(scan_max, len(rows))
            scan_bisections += count

# Attractive interaction: positive slope, hence extrapolation.
U_ATTR, DELTA_ATTR = -1.0, 0.4
attr_response = lambda n: dimer(n, U_ATTR, DELTA_ATTR)
attr_table = dynamic_damping(attr_response, 1.0)[0]
attr_n = fixed_point(U_ATTR, DELTA_ATTR)
attr_s = slope_formula(attr_n, U_ATTR, DELTA_ATTR)
attr_plain = fixed_damping(attr_response, 1.0, 0.0, 200)[2]
assert 0 < attr_s < 1 and attr_table[-1][3] < 0
assert abs(attr_table[-1][3] - attr_s / (attr_s - 1)) < 1e-3
assert len(attr_table) < attr_plain

# Error law and order of the secant step in high precision.
mp.mp.dps = 200


def dimer_mp(n):
    h = mp.mpf(DELTA0) + mp.mpf(U0) * (n - 1)
    return 1 - h / mp.sqrt(h * h + 4 * mp.mpf(T) ** 2)


root = mp.findroot(lambda n: dimer_mp(n) - n, mp.mpf(n_star))
inputs = [mp.mpf(1), dimer_mp(mp.mpf(1))]
for _ in range(9):
    a, b = inputs[-2:]
    fa, fb = dimer_mp(a), dimer_mp(b)
    s = (fb - fa) / (b - a)
    alpha = s / (s - 1)
    inputs.append(alpha * b + (1 - alpha) * fb)
errors = [n - root for n in inputs]
measured_constant = float(errors[-1] / (errors[-2] * errors[-3]))
h_star = DELTA0 + U0 * (n_star - 1)
curvature = 12 * T**2 * U0**2 * h_star / (h_star**2 + 4 * T**2) ** 2.5
predicted_constant = curvature / (2 * (s_star - 1))
assert abs(measured_constant / predicted_constant - 1) < 1e-6
logs = [mp.log(abs(e)) for e in errors[-3:]]
order = float((logs[2] - logs[1]) / (logs[1] - logs[0]))
golden = (1 + np.sqrt(5)) / 2
assert abs(order - golden) < 0.02

# Four sites: two weakly coupled dimers with different slopes.
EPS4 = np.array([0.5, -0.5, 0.0, 0.0])
HOPS4 = np.array([1.0, 0.3, 4.0])
chain = lambda n: populations(n, EPS4, HOPS4, U0)
n4 = fixed_damping(chain, np.ones(4), 0.8, 500)[0]
assert np.max(np.abs(chain(n4) - n4)) < 1e-12
step = 1e-4
jacobian = np.array([(chain(n4 + step * e) - chain(n4 - step * e))
                     / (2 * step) for e in np.eye(4)]).T
assert np.max(np.abs(jacobian - jacobian.T)) < 1e-6
slopes4, modes4 = np.linalg.eigh(0.5 * (jacobian + jacobian.T))
assert slopes4[-1] < 1e-6
factors = {}
for chosen in (0, 1):
    s_a = slopes4[chosen]
    alpha = s_a / (s_a - 1)
    damped = lambda n: alpha * n + (1 - alpha) * chain(n)
    for j in (0, 1):
        v = modes4[:, j]
        measured = v @ (damped(n4 + step * v)
                        - damped(n4 - step * v)) / (2 * step)
        predicted = (slopes4[j] - s_a) / (1 - s_a)
        assert abs(measured - predicted) < 1e-5
        factors[chosen, j] = measured
    residual = fixed_damping(chain, n4 + 0.01 * modes4[:, 0],
                             alpha, 600)[1]
    if chosen == 0:
        assert residual < 1e-9
    else:
        assert abs(factors[1, 0]) > 1 and residual > 1e-3

# One common dynamic factor from the least-squares slope of all atoms.
n_old, out_old = np.ones(4), chain(np.ones(4))
n_now = out_old.copy()
chain_cycles = 1
while chain_cycles < 200:
    out_now = chain(n_now)
    chain_cycles += 1
    if np.max(np.abs(out_now - n_now)) < 1e-10:
        break
    change = n_now - n_old
    s = change @ (out_now - out_old) / (change @ change)
    alpha = s / (s - 1)
    n_old, out_old = n_now, out_now
    n_now = alpha * n_now + (1 - alpha) * out_now
assert np.max(np.abs(n_now - n4)) < 1e-9

print(f"dimer: t = {T:.1f} eV, U = {U0:.1f} eV, delta = {DELTA0:.1f} eV")
print(f"self-consistent n1 = {n_star:.8f} electrons")
print(f"n1 from energy minimization = {n_energy:.6f} electrons")
print(f"restricted mean-field energy at minimum = {best.fun:.6f} eV")
print(f"slope at solution = {s_star:.6f} (dimensionless)")
print(f"ideal damping factor alpha = {alpha_star:.6f}")
print(f"smallest stable fixed alpha = {threshold:.6f}")
print(f"plain two-cycle n1 = {min(cycle_a, cycle_b):.6f} and "
      f"{max(cycle_a, cycle_b):.6f} electrons")
print("dynamic run: cycle, input n1, output n1 (electrons), slope, alpha")
for k, (n, out, s, alpha) in enumerate(table):
    print(f"{k:2d} {n:.10f} {out:.10f} {s:.6f} {alpha:.6f}")
print(f"dynamic: diagonalizations to residual 1e-10 = {len(table)}")
print(f"dynamic: bisections in this run = {example_bisections}")
for alpha in (0.5, 0.8, 0.9):
    count = fixed_damping(dimer, 1.0, alpha, 1000)[2]
    print(f"fixed alpha {alpha:.1f}: diagonalizations to 1e-10 = {count}")
print(f"secant error constant: measured {measured_constant:.6f}, "
      f"formula {predicted_constant:.6f} per electron")
print(f"measured order = {order:.4f}, golden ratio = {golden:.4f}")
print(f"scan: runs = {scan_runs}, most diagonalizations = {scan_max}, "
      f"bisections in total = {scan_bisections}")
print(f"attractive dimer: U = {U_ATTR:.1f} eV, delta = {DELTA_ATTR:.1f} eV")
print(f"attractive: n1 = {attr_n:.6f} electrons, slope = {attr_s:.6f}, "
      f"last alpha = {attr_table[-1][3]:.6f}")
print(f"attractive: diagonalizations dynamic {len(attr_table)}, "
      f"plain {attr_plain}")
print("chain site energies (eV):", *[f"{x:.1f}" for x in EPS4])
print("chain hopping strengths (eV):", *[f"{x:.1f}" for x in HOPS4])
print("chain populations (electrons):", *[f"{x:.6f}" for x in n4])
print("chain Jacobian eigenvalues:", *[f"{x:.5f}" for x in slopes4])
for chosen, name in ((0, "stiffest"), (1, "second")):
    s_a = slopes4[chosen]
    print(f"alpha from {name} mode = {s_a / (s_a - 1):.5f}; error factors "
          f"of modes 1, 2 = {factors[chosen, 0]:.5f}, "
          f"{factors[chosen, 1]:.5f}")
print(f"chain, dynamic common alpha: diagonalizations = {chain_cycles}")
print("all good")
```

Running it gives:

```
dimer: t = 1.0 eV, U = 6.0 eV, delta = 2.0 eV
self-consistent n1 = 0.75199935 electrons
n1 from energy minimization = 0.751999 electrons
restricted mean-field energy at minimum = 0.750992 eV
slope at solution = -2.727531 (dimensionless)
ideal damping factor alpha = 0.731726
smallest stable fixed alpha = 0.463452
plain two-cycle n1 = 0.035490 and 1.884262 electrons
dynamic run: cycle, input n1, output n1 (electrons), slope, alpha
 0 1.0000000000 0.2928932188 nan 0.000000
 1 0.2928932188 1.7463273462 -2.055466 0.672718
 2 0.7685764718 0.7076294027 -2.183592 0.685889
 3 0.7494323486 0.7590202334 -2.684418 0.728587
 4 0.7520346279 0.7519031448 -2.734944 0.732258
 5 0.7519994244 0.7519991597 -2.727427 0.731718
 6 0.7519993534 0.7519993534 -2.727531 0.731726
dynamic: diagonalizations to residual 1e-10 = 7
dynamic: bisections in this run = 0
fixed alpha 0.5: diagonalizations to 1e-10 = 152
fixed alpha 0.8: diagonalizations to 1e-10 = 19
fixed alpha 0.9: diagonalizations to 1e-10 = 52
secant error constant: measured -0.791097, formula -0.791097 per electron
measured order = 1.6195, golden ratio = 1.6180
scan: runs = 144, most diagonalizations = 12, bisections in total = 26
attractive dimer: U = -1.0 eV, delta = 0.4 eV
attractive: n1 = 0.648095 electrons, slope = 0.410060, last alpha = -0.695087
attractive: diagonalizations dynamic 6, plain 26
chain site energies (eV): 0.5 -0.5 0.0 0.0
chain hopping strengths (eV): 1.0 0.3 4.0
chain populations (electrons): 0.875081 1.124475 1.000063 1.000382
chain Jacobian eigenvalues: -2.92489 -0.74865 -0.00428 0.00000
alpha from stiffest mode = 0.74522; error factors of modes 1, 2 = 0.00000, 0.55447
alpha from second mode = 0.42813; error factors of modes 1, 2 = -1.24452, 0.00000
chain, dynamic common alpha: diagonalizations = 14
all good
```
